# Relaxation of twofold and threefold island shapes by edge diffusion

**The system.** A one-layer island on a flat crystal terrace has the nearly circular edge

$$r(\theta,t)=R+\eta,\qquad \eta=\varepsilon_n(t)\cos n\theta ,\qquad n|\varepsilon_n|\ll R .$$

Atoms move along the edge and, until part (e), do not leave it. The line tension $\gamma$ (energy per edge length) and the edge mobility do not depend on orientation until part (f). $\Omega$ is the area per atom, $D_e$ the diffusivity of mobile edge atoms, $c_e$ their equilibrium number per length on a straight edge, and $kT$ the thermal energy. The arc length $s$ runs anticlockwise, and the curvature $\kappa$ is positive for a disc. The algebra may be read in atomic units; the numbers use eV, Å, K and s.

**Data** (rough values, in the regime of a silver island on Ag(111) near room temperature): $T=300$ K, $R=200$ Å, atomic spacing $a=2.9$ Å, $\gamma=0.07$ eV/Å, attempt rate $\nu=10^{13}$ s$^{-1}$, total barrier for edge transport $E_e=0.60$ eV, total barrier for terrace transport $E_t=0.80$ eV, kink energy $E_k=0.10$ eV. The initial amplitude is 20 Å for each mode, taken separately.

## (a) Derive the law of motion of the edge

**Answer.** Move an edge element $ds$ outward by $\delta n$. Its radius of curvature grows from $1/\kappa$ to $1/\kappa+\delta n$, so its length grows by $\kappa\,\delta n\,ds$. A variation of $\delta n$ along a smooth edge adds length only at second order. The added area is $\delta n\,ds$, so the energy per added area is $\gamma\kappa$. One atom adds the area $\Omega$, and its chemical potential relative to a straight edge is

$$\mu=\Omega\gamma\kappa .$$

In local equilibrium the density of mobile edge atoms is $c_e e^{\mu/kT}$. For $\mu\ll kT$ this is $c_e(1+\mu/kT)$, and Fick's law gives the current

$$j=-\frac{D_ec_e}{kT}\frac{\partial\mu}{\partial s}.$$

An element $ds$ gains $-(\partial j/\partial s)\,ds$ atoms per time. If the change in the number of mobile atoms is negligible, these atoms extend the island, and the outward normal velocity is

$$v=-\Omega\frac{\partial j}{\partial s}=B\frac{\partial^2\kappa}{\partial s^2},\qquad B=\frac{D_ec_e\Omega^2\gamma}{kT}.$$

## (b) Find the decay rate of mode $n$

**Answer.** The tangent to the edge has components $r'$ along the radius and $r$ along increasing $\theta$, where a prime means $d/d\theta$. Its direction angle is therefore $\psi=\theta+\pi/2-\arctan(r'/r)$. To first order,

$$\psi=\theta+\frac{\pi}{2}-\frac{\eta'}{R},\qquad ds=(R+\eta)\,d\theta .$$

The curvature is the rate of turning of the tangent:

$$\kappa=\frac{d\psi}{ds}=\frac{1-\eta''/R}{R+\eta}
=\frac1R-\frac{\eta+\eta''}{R^2}
=\frac1R+\frac{(n^2-1)\,\varepsilon_n\cos n\theta}{R^2},$$

where $\eta''=-n^2\eta$ was used. The non-uniform part of $\kappa$ is already of first order, so $ds=R\,d\theta$ suffices in the two derivatives, which give the factor $-n^2/R^2$. The normal deviates from the radius by a first-order angle, so $v=\partial\eta/\partial t$ to first order. Hence

$$\frac{d\varepsilon_n}{dt}=-\lambda_n\varepsilon_n,\qquad \lambda_n=\frac{B\,n^2(n^2-1)}{R^4}.$$

## (c) Show that the threefold mode decays six times faster than the twofold mode, and interpret the factor

**Answer.** At equal $R$ and $T$,

$$\lambda_2=\frac{4\cdot3\,B}{R^4}=\frac{12B}{R^4},\qquad
\lambda_3=\frac{9\cdot8\,B}{R^4}=\frac{72B}{R^4},\qquad
\frac{\lambda_3}{\lambda_2}=6 .$$

The factor is $(9/4)\times(8/3)$. The first part comes from transport: a shorter wavelength means steeper gradients and shorter paths. The second comes from curvature: at equal amplitude the threefold shape has the larger variation of $\mu$.

"Six times faster" refers to the rate. The lifetimes $\tau_n=1/\lambda_n$ have the ratio $\tau_2/\tau_3=6$, whereas the amplitudes have no fixed ratio. They obey

$$\frac{\varepsilon_3(t)}{\varepsilon_3(0)}=\left[\frac{\varepsilon_2(t)}{\varepsilon_2(0)}\right]^6 .$$

Two special cases support the formula. For $n=0$ the rate vanishes because edge diffusion conserves the island's area. For $n=1$ it vanishes because $\varepsilon_1\cos\theta$ is, to first order, a displacement of the whole circle, which leaves the curvature uniform.

## (d) Evaluate the lifetimes for the data

**Answer.** On a triangular lattice $\Omega=\sqrt3a^2/2=7.283$ Å$^2$. Let an edge atom hop at rate $\Gamma$ to each side. Its mean square displacement is $2\Gamma a^2t=2D_et$, so $D_e=\Gamma a^2$. With one edge site per length $a$, $c_e$ is $1/a$ times the Boltzmann factor for releasing an atom from a kink. The release energy and the hop barrier add up to $E_e$:

$$D_ec_e=a\nu e^{-E_e/kT}=2415\ \text{Å/s},\qquad kT=0.02585\ \text{eV}.$$

Then

$$B=\frac{2415\times7.283^2\times0.07}{0.02585}\ \text{Å}^4/\text{s}
\approx3.47\times10^5\ \text{Å}^4/\text{s}\quad(34.7\ \text{nm}^4/\text{s}),$$

$$\tau_2=\frac{200^4}{12B}\approx384\ \text{s}\ (6.4\ \text{min}),\qquad
\tau_3=\frac{200^4}{72B}\approx64\ \text{s}\ (1.1\ \text{min}).$$

After one threefold lifetime the threefold amplitude is $20e^{-1}=7.4$ Å, and the twofold amplitude is $20e^{-1/6}=16.9$ Å.

## (e) How do the full edge density, a finite amplitude and exchange with the terraces change the result?

**Answer.** *Full density.* Without linearizing the exponential, $v=\Omega D_ec_e\,\partial_s^2e^{\mu/kT}$. Write $\mu=\mu_0+\mu_1$, with $\mu_0=\Omega\gamma/R$ for the circle. To first order in $\mu_1$,

$$e^{\mu/kT}=e^{\mu_0/kT}\left(1+\frac{\mu_1}{kT}\right).$$

Every $\lambda_n$ gains the same factor $e^{\mu_0/kT}$. Here $\mu_0/kT=0.099$ and the factor is 1.10. Both lifetimes shorten, and their ratio stays 6.

*Finite amplitude.* Numerical integration of $v=B\,\partial_s^2\kappa$ with the full geometry, from an amplitude of $0.1R$, gives the times at which each mode has fallen to $1/e$. Relative to the linear lifetimes they are longer by 1.7% for $n=2$ and 3.3% for $n=3$. About one percentage point of each comes from the area that the ripple adds when the starting mean radius is held at $R$. The ratio of the two lifetimes is 5.91.

*Terrace exchange.* Suppose that attachment is fast, that both sides of the edge are open, and that the distant terrace is in equilibrium with the mean circle, so that the island neither grows nor shrinks. Let $D_t$ be the terrace diffusivity and $c_t$ the equilibrium density per area. With the exponential linearized as in (a), the ripple changes the terrace density at the edge by $A\cos n\theta$, where

$$A=c_t\frac{\Omega\gamma(n^2-1)\varepsilon_n}{R^2kT}.$$

For slow edge motion the density obeys Laplace's equation. The solutions are $A(R/r)^n\cos n\theta$ outside and $A(r/R)^n\cos n\theta$ on top of the island. Each carries the flux $D_t(n/R)A\cos n\theta$ away from the edge. Multiplying by $\Omega$ and by two sides gives the added rate

$$\lambda_n^{t}=\frac{2B_t\,n(n^2-1)}{R^3},\qquad B_t=\frac{D_tc_t\Omega^2\gamma}{kT},\qquad
\frac{\lambda_n^{t}}{\lambda_n}=\frac{2R\,D_tc_t}{n\,D_ec_e}.$$

With hop rate $\Gamma_t$ to each of six neighbours, $6\Gamma_ta^2t=4D_tt$, so $D_t=\tfrac32\Gamma_ta^2$. The density $c_t$ is $1/\Omega$ times a Boltzmann factor, so $D_tc_t=\sqrt3\,\nu e^{-E_t/kT}=0.630$ s$^{-1}$. For $n=2$ the added fraction is $2\times200\times0.630/(2\times2415)=5.2\%$, and for $n=3$ it is 3.5%. The ratio of rates falls to $6\times1.035/1.052=5.90$. Since the fraction grows as $R$, terrace exchange takes over for large enough islands. Where it alone acts, the ratio is $3\cdot8/(2\cdot3)=4$.

## (f) The tension is now $\gamma(\varphi)=\gamma_0[1-(\alpha/35)\cos6\varphi]$, with $\varphi$ the angle of the edge normal. Find the rates to first order in $\alpha$

**Answer.** Keep the edge mobility isotropic and define $B$ with $\gamma_0$. Let $h(\varphi,t)$ be the distance from the origin to the tangent line with normal $\mathbf n(\varphi)$. The edge point is $\mathbf X=h\mathbf n+h'\mathbf n'$, where primes now mean $d/d\varphi$. Since $\mathbf n''=-\mathbf n$,

$$\mathbf X'=(h+h'')\mathbf n',\qquad ds=\rho\,d\varphi,\qquad \rho=h+h'',\qquad v=\mathbf n\cdot\partial_t\mathbf X=\partial_th .$$

The edge energy is $\int\gamma(h+h'')\,d\varphi$. Two integrations by parts turn its variation into $\int(\gamma+\gamma'')\,\delta h\,d\varphi$, while the added area is $\int\delta h\,\rho\,d\varphi$. Therefore

$$\mu=\frac{\Omega(\gamma+\gamma'')}{\rho},\qquad \gamma+\gamma''=\gamma_0S,\qquad S=1+\alpha\cos6\varphi .$$

The stiffness $\gamma+\gamma''$ varies $6^2-1=35$ times more strongly than the tension. In equilibrium $\mu$ is uniform, which holds for $h=R\gamma/\gamma_0$ and $\rho=RS$. Adding a small $\delta(\varphi,t)$ to $h$ changes $\mu$ by $-\Omega\gamma_0(\delta+\delta'')/(R^2S)$. Inserting this in $v=(B/\Omega\gamma_0)\,\partial_s^2\mu$ gives

$$\partial_t\delta=-\frac{B}{R^4}\,\frac1S\frac{\partial}{\partial\varphi}\left[\frac1S\frac{\partial}{\partial\varphi}\left(\frac{\delta+\delta''}{S}\right)\right].$$

To first order $1/S=1-\alpha\cos6\varphi$. The products needed are

$$\cos6\varphi\cos3\varphi=\tfrac12(\cos3\varphi+\cos9\varphi),\qquad
\cos6\varphi\sin3\varphi=\tfrac12(\sin9\varphi-\sin3\varphi).$$

The ninth harmonic has a different unperturbed rate and acts back on the third only through a second factor $\alpha$, so it can be dropped. Each factor $1/S$ then multiplies $\cos3\varphi$ by $1-\alpha/2$ and $\sin3\varphi$ by $1+\alpha/2$. Starting from $\delta=\cos3\varphi$, the three factors act on cosine, sine and cosine. Starting from $\sin3\varphi$, they act on sine, cosine and sine. To first order,

$$\lambda_{3,\cos}=\frac{72B}{R^4}\left(1-\frac\alpha2\right),\qquad
\lambda_{3,\sin}=\frac{72B}{R^4}\left(1+\frac\alpha2\right).$$

For $n=2$ the product $\cos6\varphi\cos2\varphi$ contains the fourth and eighth harmonics and no second one. The same holds for $\sin2\varphi$, so $\lambda_2$ has no first-order shift.

For a trial value $\alpha=0.5$, which is a tension variation of only ±1.4%, numerical diagonalization of the linear equation gives 11.99 for the twofold rate and 57.96 and 95.20 for the threefold rates, in units of $B/R^4$. The ratio is then 4.8 or 7.9, depending on how the threefold shape is oriented to the crystal.

## (g) Are the shapes distinguishable from thermal noise, and is a continuous edge justified?

**Answer.** Return to isotropic tension. At fixed area $\pi R^2$ the mean radius $r_0$ of a rippled island satisfies $r_0^2+\varepsilon_n^2/2=R^2$, so $r_0=R-\varepsilon_n^2/(4R)$ to second order. The length is

$$L=\int_0^{2\pi}\left(r+\frac{r'^2}{2R}\right)d\theta
=2\pi r_0+\frac{\pi n^2\varepsilon_n^2}{2R}
=2\pi R+\frac{\pi(n^2-1)\varepsilon_n^2}{2R}.$$

The excess energy $\gamma(L-2\pi R)$ is quadratic in $\varepsilon_n$, and equipartition sets its mean to $kT/2$:

$$\langle\varepsilon_n^2\rangle=\frac{kT\,R}{\pi\gamma(n^2-1)}.$$

The rms amplitudes are 2.8 Å for $n=2$ and 1.7 Å for $n=3$. Both modes start well above this noise, and the threefold amplitude of 7.4 Å after one lifetime is still above it. The exponential law describes the mean decay; a single island fluctuates about it.

On a close-packed edge, let each site be straight (weight 1) or hold an outward or inward kink (weight $w=e^{-E_k/kT}$ each). The kink probability is $2w/(1+2w)$, and the mean spacing is

$$a\left(1+\frac{1}{2w}\right)=a\left(1+\tfrac12e^{E_k/kT}\right)\approx72\ \text{Å}.$$

The radius is only 2.8 times this, so the continuum description is marginal on close-packed stretches of edge. The resulting change of the rates is not calculated here.

**Comparison with real silver islands.** The barriers are effective values, and their uncertainty dominates that of the absolute times. With edge diffusion alone, 0.05 eV in $E_e$ changes both lifetimes by a common factor of about 7 and leaves their ratio at 6. With terrace exchange included, a larger $E_e$ also raises the added fraction found in part (e), so the ratio falls further below 6. Real islands on Ag(111) near room temperature are rounded hexagons, not circles, so isotropy is the assumption they plainly break. Part (f) shows how far this moves the ratio at a trial anisotropy, which is mild for the present data. With the kink spacing $\ell\approx72$ Å of part (g) and the kink depth $b=\sqrt3a/2$, the stiffness of a close-packed edge is $kT\,\ell/b^2\approx0.3$ eV/Å, or about $4\gamma$, whereas the trial reaches only $1.5\gamma_0$. The ratio for real silver islands may therefore lie further from 6 than the values 4.8 and 7.9, and a single cosine is too simple to predict it. For the present data, finite amplitude and terrace exchange each lower the ratio by less than 2%. The factor 6 is thus a result for isotropic edges, and a measured ratio that differs from it does not by itself rule out edge diffusion. The numerical output lists the values used.

## Computed results

```
TESTED RATES in units of B/R^4
mode n=1, from geometry: 0.00
mode n=2, from geometry: 12.00
mode n=3, from geometry: 72.00
mode n=4, from geometry: 240.00
mode n=5, from geometry: 600.00
rate ratio n=3 to n=2: 6.0000
EXAMPLE INPUTS (rough)
temperature: 300 K
mean radius: 200 angstrom = 20 nm
initial amplitude: 20 angstrom
atomic spacing: 2.9 angstrom
line tension: 0.07 eV/angstrom
attempt rate: 1e+13 1/s
edge transport barrier: 0.60 eV
terrace transport barrier: 0.80 eV
kink energy: 0.10 eV
EXAMPLE RESULTS
thermal energy kT: 0.02585 eV
area per atom: 7.283 angstrom^2
atoms in island: 17254
edge transport D_e c_e: 2415 angstrom/s
B: 3.468e+05 angstrom^4/s = 34.68 nm^4/s
twofold lifetime: 384.5 s = 6.41 min
threefold lifetime: 64.1 s = 1.07 min
amplitudes after one threefold lifetime:
  twofold: 16.93 angstrom
  threefold: 7.36 angstrom
NEGLECTED EFFECTS
mean edge potential over kT: 0.0986
common rate factor, full density: 1.1036
finite amplitude, lifetime n=2: +1.70 %
finite amplitude, lifetime n=3: +3.33 %
finite-amplitude lifetime ratio: 5.906
terrace transport D_t c_t: 0.6297 1/s
terrace exchange, added rate n=2: 5.22 %
terrace exchange, added rate n=3: 3.48 %
rate ratio with terrace exchange: 5.901
thermal rms amplitude n=2: 2.80 angstrom
thermal rms amplitude n=3: 1.71 angstrom
kink spacing, close-packed edge: 72.3 angstrom
radius over kink spacing: 2.77
trial stiffness anisotropy alpha: 0.50
its tension variation: +/-1.43 %
anisotropic twofold rate: 11.99 B/R^4
anisotropic threefold rates: 57.96, 95.20 B/R^4
anisotropic ratios: 4.83, 7.94
lifetime factor per 0.05 eV barrier: 6.92
```
